\section{Turn-on of an empty channel: front, source current and delay}
\label{app:turnon}

\subsection{Premises and conventions}

An n-type surface channel of width $W$ occupies $0<x<L$ between a source at $x=0$ and a drain at $x=L$. The source is tied to a uniformly doped p-type substrate with acceptor density $N$. The following premises are used throughout.
\begin{enumerate}
\item The gradual-channel approximation holds: the charges at each $x$ follow from the gate voltage and the local surface potential $\psi(x,t)$.
\item Electrons move by drift alone, with a constant mobility $\mu$.
\item Substrate holes follow the surface potential without delay, and no electrons are generated or lost in the channel.
\item For $t<0$ the channel is empty. At $t=0$ the gate voltage steps to a constant $V_{GS}>V_T$. From then on the source holds $\psi(0,t)=\psi_0$.
\item The drain is in saturation: it keeps the electron charge at $x=L$ equal to zero.
\end{enumerate}
The symbol $Q(x,t)\ge 0$ denotes the magnitude of the electron charge per unit area. The current $I(x,t)$ is the magnitude of electron charge that crosses the plane $x$ towards the drain per unit time. The source and drain currents are $I(0,t)$ and $I(L,t)$; displacement currents through overlap capacitances are not part of them.

\subsection{The transport equation}

Let $V=\psi-\psi_0$, and let $C_{ox}$ be the gate capacitance per unit area. With the depletion charge $Q_B(V)$ per unit area, taken as a magnitude, Gauss's law gives
\begin{equation}
Q+Q_B(V)=C_{ox}\,(V_{GS}-V_{FB}-\psi_0-V),
\label{eq:gauss}
\end{equation}
where $V_{FB}$ is the flat-band voltage. The threshold voltage $V_T$ is the gate voltage at which $Q=0$ for $V=0$, so $V_T=V_{FB}+\psi_0+Q_B(0)/C_{ox}$. Subtraction yields
\begin{equation}
Q=C_{ox}\,(V_{GS}-V_T-V)-[Q_B(V)-Q_B(0)].
\label{eq:qexact}
\end{equation}
Let $V_p$ be the value of $V$ at which this charge vanishes. As a further premise, $Q_B$ is replaced between $V=0$ and $V=V_p$ by the straight line through its two end values. With
\begin{equation}
\alpha=1+\frac{Q_B(V_p)-Q_B(0)}{C_{ox}V_p}=\frac{V_{GS}-V_T}{V_p}
\label{eq:alpha}
\end{equation}
the charge becomes
\begin{equation}
Q=C_{ox}\,(V_{GS}-V_T-\alpha V).
\label{eq:charge}
\end{equation}
Electrons drift towards higher potential with velocity $\mu\,\partial V/\partial x$, so
\begin{equation}
I=W\mu Q\,\frac{\partial V}{\partial x}=-\frac{W\mu}{\alpha C_{ox}}\,Q\,\frac{\partial Q}{\partial x}.
\label{eq:current}
\end{equation}
Conservation of electrons requires $W\,\partial Q/\partial t=-\partial I/\partial x$. Define
\begin{equation}
Q_s=C_{ox}(V_{GS}-V_T),\qquad u=\frac{Q}{Q_s},\qquad D=\frac{\mu(V_{GS}-V_T)}{\alpha}.
\label{eq:defs}
\end{equation}
Then
\begin{equation}
u_t=D\,(u\,u_x)_x,\qquad I=-WQ_sD\,u\,u_x,
\label{eq:pde}
\end{equation}
with $u(x,0)=0$ for $x>0$, $u(0,t)=1$ and $u(L,t)=0$. The coefficient $Du$ vanishes with the charge, which permits a front with no electrons ahead of it. At such a front $u$ is continuous, because by \eqref{eq:pde} a jump in $u$ would make the drift current infinite there. Conservation of charge makes the jump in $I$ equal to $WQ_s$ times the front speed times the jump in $u$, so $I$ is continuous too.

\subsection{Reduction to an ordinary differential equation}

First let the channel extend to all $x>0$. Set
\begin{equation}
u(x,t)=f(\eta),\qquad \eta=\frac{x}{\sqrt{Dt}}.
\label{eq:ansatz}
\end{equation}
Since $u_t=-\eta f'/(2t)$ and $D(uu_x)_x=(ff')'/t$, the factor $1/t$ cancels and
\begin{equation}
(ff')'+\frac{\eta}{2}f'=0.
\label{eq:ode}
\end{equation}
The conditions are $f(0)=1$ at the source and $f=0$, $ff'=0$ at the front $\eta=\eta_f$, with $f=0$ beyond it. The unknown position $\eta_f$ is removed by the scaling
\begin{equation}
f(\eta)=\eta_f^2\,g(z),\qquad z=1-\frac{\eta}{\eta_f}.
\label{eq:scaling}
\end{equation}
Here $z$ runs from 0 at the front to 1 at the source. Because $d/d\eta=-\eta_f^{-1}d/dz$, both terms of \eqref{eq:ode} carry the factor $\eta_f^2$, and
\begin{equation}
(g^2)''=(1-z)\,g',\qquad g(0)=0,
\label{eq:gode}
\end{equation}
where primes on $g$ mean derivatives with respect to $z$. Once $g$ is known, $f(0)=1$ fixes the front:
\begin{equation}
\eta_f=\theta^{-1/2},\qquad \theta=g(1).
\label{eq:etaf}
\end{equation}

\subsection{Series solution from the front}

Insert $g=\sum_{k\ge1}a_kz^k$ into \eqref{eq:gode}. The constant term gives $2a_1^2=a_1$. The root $a_1=0$ makes all further coefficients vanish, so the nonzero solution has $a_1=1/2$. The coefficient of $z^n$ for $n\ge1$ gives
\begin{equation}
(n+1)^2a_{n+1}=-n\,a_n-(n+1)(n+2)\sum_{i=2}^{n}a_i\,a_{n+2-i},
\label{eq:rec}
\end{equation}
where the sum is empty for $n=1$. The first steps are
\begin{equation}
a_2=-\frac18,\qquad 9a_3=\frac14-\frac{3}{16}=\frac1{16},\qquad a_3=\frac{1}{2^4\,3^2}.
\label{eq:first}
\end{equation}
The series must be shown to reach the source at $z=1$. The claim is
\begin{equation}
|a_k|\le\frac{1}{2^{k+1}k^2}\qquad(k\ge3).
\label{eq:bound}
\end{equation}
For $k=3$ it holds with equality. For $n\ge3$, separating the two terms of \eqref{eq:rec} that contain $a_2$ gives
\begin{equation}
(n+1)^2a_{n+1}=\frac{n^2-n+2}{4}\,a_n-(n+1)(n+2)\sum_{i=3}^{n-1}a_i\,a_{n+2-i}.
\label{eq:rec2}
\end{equation}
Assume \eqref{eq:bound} for all indices from 3 to $n$. As $n^2-n+2\le n^2$, the first term on the right is at most $2^{-n-3}$ in magnitude. For the sum, put $m=n+2$ and use
\begin{equation}
\frac{1}{i^2(m-i)^2}=\frac1{m^2}\left(\frac1i+\frac1{m-i}\right)^2\le\frac{2}{m^2}\left(\frac1{i^2}+\frac1{(m-i)^2}\right).
\label{eq:conv}
\end{equation}
Since $\sum_{i\ge3}i^{-2}<\sum_{i\ge3}[1/(i-1)-1/i]=1/2$, the left side of \eqref{eq:conv} summed over $i$ is less than $2/m^2$. Each product $|a_ia_{m-i}|$ carries the further factor $2^{-n-4}$, so the second term is at most $2^{-n-3}$. Together they give $(n+1)^2|a_{n+1}|\le2^{-n-2}$, which is \eqref{eq:bound} for $k=n+1$. The induction is complete, and the series converges on $0\le z\le1$.

The profile is also monotonic. By \eqref{eq:bound},
\begin{equation}
g'(z)\ge\frac12-\frac z4-\sum_{k\ge3}\frac{1}{2^{k+1}k}\ge\frac14-\frac1{24}>0,
\label{eq:mono}
\end{equation}
so $u$ falls steadily from 1 at the source to 0 at the front.

\subsection{The numerical constants}

The recursion \eqref{eq:rec} supplies, in units of $10^{-6}$, the coefficients $a_4$ to $a_8$ as $868$, $63.7$, $-4.34$, $-2.58$ and $-0.500$. Summation through $k=8$ leaves an error in $\theta$ of magnitude at most
\begin{equation}
\delta=\frac{1}{2\cdot9^2}\sum_{k\ge9}2^{-k}=\frac{1}{2^9\,9^2}.
\label{eq:delta}
\end{equation}
The results are
\begin{equation}
\theta\approx 0.383,\qquad \eta_f\approx 1.616.
\label{eq:const1}
\end{equation}
The bound $\delta$ confines $\eta_f$ to an interval whose ends round to $1.6161$ and $1.6162$.

The source current needs $\kappa=-f(0)f'(0)$. Integrating \eqref{eq:ode} from the source to the front, with $ff'=0$ at the front and one integration by parts, gives
\begin{equation}
\kappa=-\frac12\int_0^{\eta_f}\eta f'\,d\eta=\frac12\int_0^{\eta_f}f\,d\eta=\frac{\eta_f^3}{2}\sum_{k\ge1}\frac{a_k}{k+1}.
\label{eq:kappa}
\end{equation}
The omitted part of this sum is at most $\delta/10$. Combined with the bound on $\theta$, this gives
\begin{equation}
\kappa\approx 0.444,
\label{eq:const2}
\end{equation}
and the ends of its interval round to $0.44370$ and $0.44380$.

A second integral relation tests these constants. Multiplying \eqref{eq:ode} by $\eta$ and integrating by parts yields
\begin{equation}
\int_0^{\eta_f}\eta f\,d\eta=\frac12,\qquad\text{or}\qquad \theta^2=2\int_0^1(1-z)\,g(z)\,dz.
\label{eq:moment}
\end{equation}
With the eight coefficients the two sides of the second form are $0.14659$ and $0.14659$.

\subsection{Uniqueness in the finite channel}

The similarity solution was found without the drain. To use it in the channel, one needs uniqueness on an interval $0<x<\ell$ for $0<t<T$, with $u=1$ at $x=0$ and $u=0$ at $x=\ell$. The solutions admitted are nonnegative, have continuous $u$ and $uu_x$ for $t>0$, and conserve charge. Their total charge and the integral $\int_0^t|uu_x|\,d\tau$ tend to zero as $t\to0$, the latter uniformly in $x$. The similarity solution belongs to this class, since its charge grows as $\sqrt t$ and its current is at most of order $1/\sqrt t$.

Let $u_1$ and $u_2$ be two such solutions. Put $w=u_1-u_2$, $P=u_1^2-u_2^2$ and $\Phi=\int_0^tP\,d\tau$. Integrating \eqref{eq:pde} over time gives $w=(D/2)\Phi_{xx}$. Multiply by $P=\Phi_t$ and integrate over $x$. Because $P=0$ at both ends,
\begin{equation}
\int_0^\ell wP\,dx=-\frac D2\int_0^\ell\Phi_x\Phi_{xt}\,dx=-\frac D4\frac{d}{dt}\int_0^\ell\Phi_x^2\,dx.
\label{eq:energy}
\end{equation}
Here $wP=(u_1+u_2)w^2$. Integration over time, with $\Phi_x\to0$ as $t\to0$, yields
\begin{equation}
\int_0^T\!\!\int_0^\ell(u_1+u_2)\,w^2\,dx\,dt=-\frac D4\int_0^\ell\Phi_x(x,T)^2\,dx.
\label{eq:unique}
\end{equation}
The left side is not negative and the right side is not positive, so both vanish. At each point either $w=0$ or $u_1=u_2=0$, and in both cases the solutions agree.

\subsection{Front, currents and delay time}

The front lies at
\begin{equation}
x_f(t)=\eta_f\sqrt{Dt}\approx 1.616\,\sqrt{Dt}
\label{eq:front}
\end{equation}
and reaches the drain at
\begin{equation}
t_d=\frac{L^2}{\eta_f^2D}=\theta\,\frac{\alpha L^2}{\mu(V_{GS}-V_T)}\approx 0.383\,\frac{\alpha L^2}{\mu(V_{GS}-V_T)}.
\label{eq:delay}
\end{equation}
For $t\le t_d$ the similarity solution satisfies $u(L,t)=0$, so by uniqueness it is the solution in the finite channel. Hence, for $0<t\le t_d$,
\begin{equation}
I(0,t)=\kappa\,WC_{ox}(V_{GS}-V_T)\sqrt{\frac Dt},\qquad I(L,t)=0,
\label{eq:currents}
\end{equation}
with $\kappa$ from \eqref{eq:const2}.

The drain current cannot stay zero over any interval $t_d<t<T$. If it did, the solution could be continued by $u=0$ from $x=L$ to $x=x_f(T)$ with continuous charge and current. Uniqueness on this longer interval would make it equal to the similarity solution, which is positive at $x=L$ for $t>t_d$. This contradicts $u(L,t)=0$. The time $t_d$ is therefore the delay of the drain current.

Since $g'(0)=a_1=1/2$, the drift velocity at $x_f$ is
\begin{equation}
-D\,u_x=\frac{\eta_f}{2}\sqrt{\frac Dt}=\frac{dx_f}{dt},
\label{eq:speed}
\end{equation}
so the leading electrons move with the front. Their speed on arrival is $L/(2t_d)$.

For comparison, the stationary solution of \eqref{eq:pde} with the same end values has constant $uu_x$. Thus $u=\sqrt{1-x/L}$, and its current is
\begin{equation}
I_\infty=\frac{WQ_sD}{2L}=\frac{W\mu C_{ox}(V_{GS}-V_T)^2}{2\alpha L}.
\label{eq:stationary}
\end{equation}
Since $\sqrt{D/t_d}=\eta_fD/L$,
\begin{equation}
\frac{I(0,t_d)}{I_\infty}=2\kappa\eta_f\approx 1.43.
\label{eq:ratio}
\end{equation}
When the front arrives, the source still delivers more than the stationary current. The channel then holds the fraction $2\kappa/\eta_f\approx 0.549$ of $WLQ_s$, which is less than the stationary fraction $2/3$.

\subsection{Illustration: a silicon transfer electrode}

Consider a surface-channel silicon CCD transfer electrode of length $L=15\,\mu\mathrm{m}$ at $300\,\mathrm K$. An input diffusion serves as the source, and an empty receiving well as the drain. The compiled static dielectric constant of silicon is $\varepsilon_s=11.7$ (Ioffe Institute). All other device parameters are assumed:
\begin{itemize}
\item electrode width $W=50\,\mu\mathrm{m}$;
\item gate insulator of relative permittivity $4$ and thickness $40\,\mathrm{nm}$;
\item acceptor density $N=1000\,\mu\mathrm{m}^{-3}$;
\item source surface potential $\psi_0=0.6\,\mathrm V$;
\item mobility $\mu=600\,\mathrm{cm^2/(V\,s)}$;
\item gate overdrive $V_{GS}-V_T=2\,\mathrm V$.
\end{itemize}

In the depletion approximation $Q_B(V)=\sqrt{2q\varepsilon_s\varepsilon_0N(\psi_0+V)}$, where $q$ is the elementary charge. With $\gamma=\sqrt{2q\varepsilon_s\varepsilon_0N}/C_{ox}$, setting $Q=0$ in \eqref{eq:qexact} gives a quadratic equation for $\sqrt{\psi_0+V_p}$. Its positive root is
\begin{equation}
\sqrt{\psi_0+V_p}=-\frac\gamma2+\sqrt{\frac{\gamma^2}{4}+V_{GS}-V_T+\psi_0+\gamma\sqrt{\psi_0}}.
\label{eq:vp}
\end{equation}
This gives $V_p=1.84\,\mathrm V$ and, by \eqref{eq:alpha}, $\alpha=1.09$. The coefficient in \eqref{eq:defs} is $D=\mu V_p=110\,\mu\mathrm{m^2/ns}$. The delay is then
\begin{equation}
t_d=\frac{\theta L^2}{D}=0.781\,\mathrm{ns}.
\label{eq:number}
\end{equation}
At this instant the leading electrons move at $9.60\,\mu\mathrm{m/ns}$, and the source current is $467\,\mu\mathrm A$. The stationary current of the same model electrode is $325\,\mu\mathrm A$.